# The Circular Jahn–Teller Trough of VCl₄ in the Linear Model

**Q.** Vanadium tetrachloride has four equal ligands and one d electron. Why should such a molecule not simply sit at the regular tetrahedron?

**A.** Because in that geometry the electron has a choice of two orbitals with the same energy. The ligands lie along the directions $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$. The orbitals $yz$, $zx$ and $xy$ (the set $T_2$) interact more strongly with them and are raised. The electron goes into the lower pair, $E$:

$$|1\rangle=|z^2\rangle,\qquad |2\rangle=|y^2-x^2\rangle .$$

If some displacement splits this pair at first order, one level falls linearly with the displacement, while the elastic energy grows only quadratically. For a small enough displacement the linear term wins, so the regular tetrahedron is not a minimum. What has to be found is which displacements do this, and what shape the energy surface then has. I treat the $E$ pair alone for now, and leave out the spin, which merely doubles every level until spin-orbit coupling is considered.

**Q.** Five atoms have fifteen coordinates. How do you know which of them split the pair?

**A.** Use the three half-turns about $x$, $y$ and $z$. Each reverses two Cartesian axes, so it leaves $z^2$ and $y^2-x^2$ unchanged. Any displacement can be divided into a part unchanged by all three half-turns and parts that change sign under at least one of them. For a part that changes sign, the linear matrix element between two $E$ orbitals must equal its own negative, so it is zero. This removes the $t_2$ vibrations, and also overall translations and rotations.

Now count what is left. Vanadium, at the origin, cannot move, since each Cartesian component of its displacement is reversed by some half-turn. The half-turns carry the first chlorine to each of the others, so its displacement $(a,b,c)$ fixes the rest: a ligand with signs $(s_x,s_y,s_z)$ moves by $(s_xa,s_yb,s_zc)$. There are three such displacements. One is the breathing motion $a=b=c$. The other two form the one vibration of type $e$:

$$Q_\theta:\ \frac{(-s_x,-s_y,2s_z)}{\sqrt{24}},\qquad
Q_\varepsilon:\ \frac{(s_x,-s_y,0)}{\sqrt8}.$$

Each pattern has squared length $1/4$ per chlorine, hence 1 in total. So $Q_\theta$ and $Q_\varepsilon$ are lengths, and the mass belonging to them is that of one chlorine atom. Both patterns are perpendicular to the bonds: they bend the molecule and, at first order, do not stretch it.

**Q.** The breathing motion survived your argument too. Why drop it?

**A.** It keeps the tetrahedral symmetry, so it moves both levels equally. A linear term of that kind only changes the best bond length. I take the reference tetrahedron at that best length, and the term is gone.

**Q.** There are still two coordinates and a two-by-two matrix. Why should one coupling constant be enough?

**A.** Two more symmetry operations settle it. Write the linear part of the electronic matrix as $M=AQ_\theta+BQ_\varepsilon$, with $A$ and $B$ real and symmetric.

First reflect, exchanging $x$ and $y$. This reverses $Q_\varepsilon$ and $|2\rangle$, and leaves $Q_\theta$ and $|1\rangle$ alone. Therefore $A$ is diagonal and $B$ is off-diagonal:

$$A=\alpha\mathbf 1+F\sigma_z,\qquad B=F'\sigma_x,$$

where $\sigma_z=\mathrm{diag}(1,-1)$ and $\sigma_x$ has ones off the diagonal.

Next rotate by a third of a turn about $(1,1,1)$, so that $x\to y\to z\to x$. The pattern $(-1,-1,2)/\sqrt6$ becomes $(2,-1,-1)/\sqrt6$. Its scalar products with the old patterns $(-1,-1,2)/\sqrt6$ and $(1,-1,0)/\sqrt2$ are $-1/2$ and $\sqrt3/2$. Thus the point $(Q_\theta,Q_\varepsilon)=(1,0)$ goes to $(-1/2,\sqrt3/2)$, a turn of $120^\circ$ in the $Q$ plane. The orbital $|1\rangle$ has the same pattern, but $|2\rangle$ is minus the second pattern, so the orbitals turn by $-120^\circ$.

Turning real orbitals by an angle $\beta$ changes $\sigma_z$ into $\cos2\beta\,\sigma_z+\sin2\beta\,\sigma_x$. With $\beta=-120^\circ$, the angle $2\beta=-240^\circ$ is equivalent to $120^\circ$. The matrix at the rotated point must equal the rotated matrix:

$$-\tfrac12(\alpha\mathbf 1+F\sigma_z)+\tfrac{\sqrt3}{2}F'\sigma_x
=\alpha\mathbf 1-\tfrac12F\sigma_z+\tfrac{\sqrt3}{2}F\sigma_x .$$

The unit-matrix terms give $\alpha=0$, and the $\sigma_x$ terms give $F'=F$.

The same operations fix the elastic energy. The reflection forbids a product $Q_\theta Q_\varepsilon$, leaving $aQ_\theta^2+bQ_\varepsilon^2$. Equal energies at $(1,0)$ and $(-1/2,\sqrt3/2)$ require $a=a/4+3b/4$, so $a=b$. Calling the common value $K/2$, we have

$$H=\tfrac12K(Q_\theta^2+Q_\varepsilon^2)\mathbf 1+F(Q_\theta\sigma_z+Q_\varepsilon\sigma_x).$$

**Q.** That is symmetry on paper. Does an actual ligand field behave so?

**A.** A simple one does. Put the d electron on a spherical shell of radius 0.070 nm, with a unit negative charge at each chlorine, 0.214 nm from the centre. The matrix elements were integrated numerically, and their slopes taken for all twelve ligand coordinates. The slopes of half the diagonal difference and of the off-diagonal element lay along the two $e$ patterns, with a common constant $F$ of 2.557 eV/nm; any departure was below one part in ten thousand of that constant. This tests the symmetry argument. The constant itself is crude, because point charges leave out covalent bonding.

**Q.** Then diagonalise it. I expect preferred directions, since a tetrahedron has preferred axes.

**A.** Put $Q_\theta=\rho\cos\phi$ and $Q_\varepsilon=\rho\sin\phi$. The coupling matrix is

$$M=F\rho(\cos\phi\,\sigma_z+\sin\phi\,\sigma_x).$$

Square it. Since $\sigma_z^2=\sigma_x^2=\mathbf 1$ and $\sigma_z\sigma_x+\sigma_x\sigma_z=0$, the cross terms cancel:

$$M^2=F^2\rho^2(\cos^2\phi+\sin^2\phi)\mathbf 1=F^2\rho^2\mathbf 1 .$$

The eigenvalues of $M$ are therefore $\pm|F|\rho$, one of each sign because the trace is zero. The two energy sheets are

$$E_\pm=\tfrac12K\rho^2\pm|F|\rho .$$

The angle has dropped out. For the lower sheet, complete the square:

$$E_-=\tfrac12K\left(\rho-\frac{|F|}{K}\right)^2-\frac{F^2}{2K}.$$

The square is never negative and vanishes at $\rho_0=|F|/K$ for every $\phi$. The minima form a circle, and its depth below the undistorted energy is

$$E_{\rm JT}=\frac{F^2}{2K}.$$

The preferred axes you expected are absent because linear and isotropic quadratic terms are too simple to show them. They return with higher terms.

**Q.** Where does the factor of two come from? The electron gains $|F|\rho_0=F^2/K$.

**A.** It does, and half of that is paid back as strain:

$$\tfrac12K\rho_0^2=\frac{F^2}{2K},\qquad
E_{\rm JT}=\frac{F^2}{K}-\frac{F^2}{2K}=\frac{F^2}{2K}.$$

The vertical gap to the upper sheet at the trough is $2|F|\rho_0=4E_{\rm JT}$. The definition of the coupling matters here. My $|F|$ is the slope of one level, so the separation of the levels has slope $S=2|F|$. Written with $S$, the same depth is $S^2/(8K)$.

**Q.** Give me a size. What does the molecule look like in the trough?

**A.** Take round parameters, $K=160$ eV/nm² and $F=1.60$ eV/nm. Then

$$\rho_0=\frac{1.60}{160}=0.0100\ \text{nm},\qquad
E_{\rm JT}=\frac{1.60^2}{2\times160}=0.00800\ \text{eV}=8.00\ \text{meV},$$

or 64.5 cm⁻¹. The electron gains 16.0 meV, the strain costs 8.0 meV, and the vertical gap is 32.0 meV. Numerical minimisation of the lower matrix eigenvalue along 24 directions gave 8.000000 meV for both the smallest and the largest depth.

Each chlorine moves by $\rho_0/2=0.0050$ nm. At $\phi=0$ the ligands move towards the $z$ axis and the tetrahedron is elongated. Two bond angles shrink from 109.5° to 106.8°, and the other four open to 110.8°. Since $F>0$, this raises $z^2$, and the electron occupies $y^2-x^2$. At $\phi=180^\circ$ the tetrahedron is flattened, with two angles of about 112° and four of about 108°, and the electron occupies $z^2$. Steps of 120° in $\phi$ repeat these shapes along the other axes. Between them lie shapes of lower symmetry with the same energy.

**Q.** So moving round the circle is a rotation of the molecule?

**A.** No. Each chlorine makes a small excursion about its own reference position, and the distortion passes from one axis to the next. The molecule as a whole need not turn.

The electronic state turns as well, at half the rate. For $F>0$ the lower eigenvector of $M$ is

$$u(\phi)=\begin{pmatrix}-\sin(\phi/2)\\ \cos(\phi/2)\end{pmatrix}.$$

To check it, apply the matrix. The first component of $Mu/(F\rho)$ is $-\cos\phi\sin(\phi/2)+\sin\phi\cos(\phi/2)=\sin(\phi/2)$, and the second is $-\sin\phi\sin(\phi/2)-\cos\phi\cos(\phi/2)=-\cos(\phi/2)$. Both are minus the components of $u$, so the eigenvalue is $-F\rho$.

After one circuit $u(\phi+2\pi)=-u(\phi)$. On 24 equally spaced points, neighbouring states overlap by $\cos7.5^\circ$ in size, and closing the circuit supplies one minus sign. The product is $-\cos^{24}7.5^\circ=-0.814$, as found numerically. Its size is below 1 because the steps are finite; the sign is what matters.

**Q.** Nuclei are not at rest. Is the lowest level lowered by $E_{\rm JT}$?

**A.** Not in general. With $m$ the chlorine mass, 35.45 u, the uncoupled vibration has the quantum $\hbar\omega=\hbar\sqrt{K/m}=13.7$ meV. Two coordinates give a zero-point energy $\hbar\omega$, and I measure the drop from there.

For weak coupling use second-order perturbation theory. From the vibrational ground state, each coordinate reaches its one-quantum state with squared matrix element $\hbar/(2m\omega)=\hbar\omega/(2K)$, where $K=m\omega^2$ was used. The shift is

$$\Delta E=-\frac{F^2}{\hbar\omega}\,\frac{\hbar\omega}{2K}\,(\sigma_z^2+\sigma_x^2)
=-\frac{F^2}{K}=-2E_{\rm JT}.$$

So the drop is twice the depth of the trough. Diagonalising the vibronic matrix with $F$ reduced to one twentieth gave a ratio of 1.997.

**Q.** And for strong coupling I suppose the nuclei settle in the trough?

**A.** Yes, and then one of the two vibrations has become motion round the circle. Write the nuclear function on the lower sheet as $\chi/\sqrt\rho$. The kinetic energy then contains three terms in $1/\rho^2$:

- the change to $\chi$ gives $-\hbar^2/(8m\rho^2)$;
- the turning of $u$ gives $+\hbar^2/(8m\rho^2)$, because $|du/d\phi|^2=1/4$;
- the motion in $\phi$ gives $\hbar^2j^2/(2m\rho^2)$.

The first two cancel. The total wavefunction must return to itself, so the nuclear factor has to change sign round the circle along with $u$. This makes $j=\pm\tfrac12,\pm\tfrac32,\dots$. From $E_{\rm JT}=\tfrac12m\omega^2\rho_0^2$ we have $m\rho_0^2=2E_{\rm JT}/\omega^2$. For a deep trough, neglecting transitions to the upper sheet,

$$E\approx-E_{\rm JT}+\tfrac12\hbar\omega+\frac{(\hbar\omega)^2j^2}{4E_{\rm JT}} .$$

With $j=\pm\tfrac12$ the ground level is a doublet, and its drop from $\hbar\omega$ is $E_{\rm JT}+\tfrac12\hbar\omega-(\hbar\omega)^2/(16E_{\rm JT})$. At $E_{\rm JT}=6\hbar\omega$ the excess over $E_{\rm JT}$ should be $(0.5-1/96)\hbar\omega=0.490\,\hbar\omega$. Diagonalisation gave $0.488\,\hbar\omega$.

**Q.** Which limit applies to your example?

**A.** Neither. Here $E_{\rm JT}/\hbar\omega=0.58$. Diagonalisation puts the lowest level at 1.8 meV, so the drop is $13.74-1.76=11.98$ meV, or 1.5 times the depth. The weak-coupling result, 16 meV, is too large. So is the leading strong-coupling result, $8.0+6.9=14.9$ meV.

Notice the sign of the level: it lies 1.8 meV above the energy of the undistorted tetrahedron, which is the zero of the potential. Zero-point motion lifts the molecule past the central peak of the lower sheet. The trough describes the potential correctly within the model, but the nuclei are not confined to it. The next level lies 8.0 meV above the ground doublet.

**Q.** You said the preferred axes return with higher terms. Do they spoil the circle?

**A.** They warp it. Let the coupling have a quadratic part with constant $G$. The pair $(Q_\theta^2-Q_\varepsilon^2,\,-2Q_\theta Q_\varepsilon)=\rho^2(\cos2\phi,-\sin2\phi)$ turns by $-240^\circ$, the same as $120^\circ$, when $\phi$ grows by $120^\circ$. It therefore transforms like $(Q_\theta,Q_\varepsilon)$ and may be added to it. The squared half-splitting becomes

$$(F\rho\cos\phi+G\rho^2\cos2\phi)^2+(F\rho\sin\phi-G\rho^2\sin2\phi)^2
=F^2\rho^2+2FG\rho^3\cos3\phi+G^2\rho^4,$$

where $\cos\phi\cos2\phi-\sin\phi\sin2\phi=\cos3\phi$ was used. Take $F,G>0$, $2G<K$ and $\rho<F/G$. At fixed $\rho$ the lower sheet is lowest at $\cos3\phi=1$ and highest at $\cos3\phi=-1$. Along these directions

$$E_-=\tfrac12(K\mp2G)\rho^2-F\rho,\qquad E_{\rm ext}=-\frac{F^2}{2(K\mp2G)},$$

with the upper sign for $\cos3\phi=1$. The circle now has three wells and three saddles, separated in energy by

$$B=\frac{F^2}{2}\left(\frac1{K-2G}-\frac1{K+2G}\right)=\frac{2F^2G}{K^2-4G^2}.$$

For a rough size, I take the ratio of quadratic to linear coupling from the point-charge field and multiply it by the chosen $F$. This gives $G=1.9$ eV/nm² and $B\approx0.38$ meV.

Elastic anharmonicity has the same threefold symmetry. A force field harmonic in the six bond angles, scaled to the same $K$, puts the elongated shape 0.13 meV above the flattened one at fixed $\rho_0$. The quadratic coupling, with $F$ and $G$ positive, favours the elongated shape. In these models the two effects therefore oppose each other, and the barrier is about 0.25 meV. That is small beside the 8.0 meV excitation, but the estimate of $G$ is weak. The point-charge field separates $E$ from $T_2$ by only 0.057 eV, far below the 1 eV adopted in the next answer. An angular-overlap field with $\sigma$ and $\pi$ terms fitted to a separation of 1 eV and to $F=1.60$ eV/nm gives $G\approx18$ eV/nm² and $B\approx3.7$ meV, about half the depth, and lowers the first excitation to about 5 meV. Neither the size nor the sign of $G$ for the real molecule is fixed by such models. The warping is a minor correction only if $G$ is as small as point charges suggest, and a molecule with a much larger $G/K$ could be held in one of three wells.

**Q.** Vanadium also has spin-orbit coupling. Could that remove the degeneracy before the nuclei do?

**A.** Not at first order. Each component of orbital angular momentum changes sign under two of the half-turns, while the $E$ orbitals do not, so its matrix elements within $E$ vanish. At second order the coupling $\zeta\,\mathbf L\cdot\mathbf S$ acts through $T_2$, at a separation $\Delta$. For spin one half, $(\mathbf L\cdot\mathbf S)^2=\tfrac14\mathbf L^2-\tfrac12\mathbf L\cdot\mathbf S$. Within $E$ this is simply the number $6/4=3/2$, since $\mathbf L^2=6$ for d orbitals and all matrix elements of the last term vanish there. All four spin-orbital states move together by

$$-\frac{3\zeta^2}{2\Delta}=-\frac{3\times30^2}{2\times1000}\ \text{meV}=-1.35\ \text{meV}$$

for $\zeta=30$ meV and $\Delta=1$ eV. Diagonalising the whole d shell gave $-1.37$ meV, with the four states still degenerate. At $\rho_0$ the depth changed by at most 0.022 meV.

The admixture of $T_2$ does let the $t_2$ displacements couple linearly. In the point-charge field this coupling is 4.3 % of the $e$ coupling. If the stiffness is held equal, the associated depth is the square of that ratio, about 0.2 % of $E_{\rm JT}$. This combines point-charge slopes with $\Delta=1$ eV, which point charges do not produce. The angular-overlap field fitted to $\Delta$ and $F$, with strengths falling as the fifth power of the bond length, gives 14 % for the coupling and about 2 % for the depth, which is still small.

**Q.** How close is all this to the real precursor in a heated evaporator?

**A.** The bond length, about 0.21 nm, and a bending quantum somewhat above 10 meV are rough typical values for VCl₄. Of the inputs to the circular trough, the coupling $F$ is the least certain: I chose it to give a depth of several meV, and a 20 % error in $F$ changes $E_{\rm JT}$ by about 40 %. The assumption that fails most clearly is that of nuclei at rest. For these parameters, giving it up replaces a static gain of 8 meV by a level drop of 12 meV.

Temperature matters too. At 350 K the thermal energy is 30.2 meV, nearly four times the depth. Weighting the two sheets classically with $\int\rho\,e^{-E_\pm/k_BT}d\rho$ puts 13.6 % of the molecules on the upper one; with no coupling it would be half. The model therefore gives no reason to picture the vapour as molecules frozen in one elongated or flattened shape. It describes rapidly changing distortions, with the tetrahedron as their average. The values used here are collected in the numerical output below.

## Numbers as computed

```
force constant K: 160.0 eV/nm^2
linear coupling F: 1.60 eV/nm
V-Cl bond length: 0.214 nm
chlorine mass: 35.45 u
trough radius F/K: 0.0100 nm
displacement of each Cl: 0.0050 nm
trough depth F^2/(2K): 8.000 meV
trough depth, converted: 64.5 cm^-1
numerical depth, smallest: 8.000000 meV
numerical depth, largest: 8.000000 meV
electronic gain at trough: 16.000 meV
elastic cost at trough: 8.000 meV
vertical gap at trough: 32.000 meV
overlap product round trough: -0.814 (no unit)
tetrahedral angle: 109.47 degrees
elongated, two angles: 106.79 degrees
elongated, four angles: 110.83 degrees
flattened, two angles: 112.15 degrees
flattened, four angles: 108.15 degrees
vibrational quantum: 13.736 meV
depth / vibrational quantum: 0.582 (no unit)
lowest vibronic level: 1.755 meV
drop from uncoupled zero point: 11.980 meV
first vibronic excitation: 7.951 meV
weak-coupling drop / depth: 1.9971 (no unit)
strong test, depth / quantum: 6.0 (no unit)
strong test, (drop-depth)/quantum: 0.4880 (no unit)
point-charge shell radius: 0.070 nm
point-charge linear coupling: 2.557 eV/nm
point-charge quadratic coupling: 3.047 eV/nm^2
scaled quadratic coupling G: 1.906 eV/nm^2
barrier from quadratic coupling: 0.381 meV
barrier from cubic bending: 0.132 meV
spin-orbit constant: 30.0 meV
E-T2 orbital separation: 1.00 eV
spin-orbit shift of quartet: -1.369 meV
largest spin-orbit depth change: 0.0218 meV
induced t2 / e coupling: 0.0426 (no unit)
t2 / e depth at equal stiffness: 0.00182 (no unit)
evaporator temperature: 350 K
thermal energy: 30.16 meV
classical upper-sheet share: 13.6 percent
```
